# Migration activation volume from the pressure dependence of interstitial diffusivity

One way a diffusion barrier works is by keeping foreign atoms slow. Such films are often under stress, so it matters how the diffusivity $D$ of an interstitial atom responds to pressure. The response is summarized by a volume: the amount by which the crystal swells when the atom moves from its site to the top of the barrier. This problem derives the relation between that volume and the measured slope of $\ln D$, including the small terms from the prefactor.

The interstitials are dilute, their number is fixed, and all of them are mobile. They hop between equivalent sites a distance $a$ apart. Motion is classical, the pressure $p$ is hydrostatic and positive in compression, and the temperature $T$ is held fixed in every pressure derivative. Boltzmann's constant is $k$.

## (a) From jump rate to diffusivity

**Question.** An interstitial in a straight channel jumps at rate $\Gamma$ to the right and at rate $\Gamma$ to the left, without memory. Find $D$.

**Solution.** Let $P_n(t)$ be the probability of being at site $n$. Gain from the two neighbours and loss to them give

$$\frac{dP_n}{dt}=\Gamma\,(P_{n-1}+P_{n+1}-2P_n).$$

Multiply by $n^2$, sum over $n$, and relabel the first two sums so that each contains $P_n$:

$$\frac{d\langle n^2\rangle}{dt}=\Gamma\sum_n P_n\left[(n+1)^2+(n-1)^2-2n^2\right]=2\Gamma .$$

The bracket equals 2 and the probabilities sum to 1. Starting from $n=0$, $\langle x^2\rangle=a^2\langle n^2\rangle=2\Gamma a^2t$. In one dimension $D$ is defined by $\langle x^2\rangle=2Dt$, so

$$D=\Gamma a^2 .$$

Another network of equivalent jumps changes this by a geometric constant, which drops out of a logarithmic derivative as long as compression keeps the shape of the network.

## (b) Separating a frequency from a free energy

**Question.** Express $\Gamma$ by configuration integrals, assuming that every crossing of the saddle plane leads to a jump. Then write it as a frequency times a Boltzmann factor, stating what each contains.

**Solution.** Let $x$ be the coordinate along the path, with mass $m$. Let $Z_W$ be the integral of $e^{-U/kT}$ over the whole well, and $Z_S$ the same integral restricted to the plane through the saddle perpendicular to the path. At equilibrium the probability per unit length of finding the atom at the saddle plane is $Z_S/Z_W$. The one-way flux is this density times the mean of the positive velocities, with negative ones counted as zero:

$$\int_0^\infty v\sqrt{\frac{m}{2\pi kT}}\,e^{-mv^2/2kT}dv=\sqrt{\frac{m}{2\pi kT}}\;\frac{kT}{m}=\sqrt{\frac{kT}{2\pi m}} .$$

Hence

$$\Gamma=\sqrt{\frac{kT}{2\pi m}}\;\frac{Z_S}{Z_W}.$$

$Z_S$ has one integration fewer than $Z_W$, so their ratio is an inverse length and has no logarithm of its own. To compare like with like, introduce $Z_0$, the integral over the parallel plane through the bottom of the well, and multiply and divide by it:

$$\Gamma=\nu\,e^{-\Delta G_m/kT},\qquad \nu=\sqrt{\frac{kT}{2\pi m}}\frac{Z_0}{Z_W},\qquad \Delta G_m=-kT\ln\frac{Z_S}{Z_0}.$$

If the motion along the path is harmonic and independent of the other coordinates, with angular frequency $\omega$, then

$$\frac{Z_W}{Z_0}=\int_{-\infty}^{\infty}e^{-m\omega^2x^2/2kT}dx=\sqrt{\frac{2\pi kT}{m\omega^2}},\qquad \nu=\frac{\omega}{2\pi}.$$

Thus $\nu$ is the frequency of the interstitial's own vibration along its path. The vibrations perpendicular to the path belong to $\Delta G_m$, where they contribute to the migration entropy.

## (c) What the pressure derivative of $\Delta G_m$ measures

**Question.** Define $V_m=(\partial\Delta G_m/\partial p)_T$. Show that it is a difference of crystal volumes, and that $\Delta G_m$ may be computed at the volume of the unperturbed host.

**Solution.** Take a host of volume $V$ and $N$ cells, with free energy $F_h(V)$. The interstitial adds $F_i(V)$, where $i=0$ or $S$ says to which plane it is confined. At pressure $p$ the crystal minimizes

$$\mathcal G_i(V,p)=F_h(V)+F_i(V)+pV .$$

Call the minimizing volume $V_i$ and the minimum $G_i(p)$. Then

$$\frac{dG_i}{dp}=\frac{\partial\mathcal G_i}{\partial p}+\frac{\partial\mathcal G_i}{\partial V}\frac{dV_i}{dp}=V_i,$$

because the second term vanishes at the minimum. Subtracting the two states gives

$$V_m=V_S-V_0 .$$

For the second claim, let $V_h$ be the volume of the pure host, where $F_h'(V_h)=-p$. With the isothermal compressibility $\kappa=-\partial\ln V_h/\partial p$, the curvature is $F_h''=1/(\kappa V_h)$. Expanding $\mathcal G_i$ to second order in $\delta=V-V_h$ and keeping the leading interstitial term,

$$\mathcal G_i\simeq \mathcal G_h+F_i(V_h)+F_i'\delta+\frac{\delta^2}{2\kappa V_h},\qquad \delta_i=-\kappa V_hF_i' .$$

$F_i$ depends on the volume per cell, so $F_i'$ is of order $1/N$ and $V_hF_i'$ is finite. The crystal therefore swells by a finite amount, while the relaxation energy $-\kappa V_hF_i'^2/2$ is of order $1/N$. For a large crystal $\Delta G_m(p)=F_S(V_h)-F_0(V_h)$.

Any part of $F_i$ common to both planes cancels. The volume needed to insert the atom into the crystal is thus absent from $V_m$, however large it is.

## (d) The slope of $\ln D$

**Question.** Find $V_m$ in terms of the pressure derivative of $\ln D$, for isotropic compression. What enters if a permeability is measured instead?

**Solution.** From (a) and (b),

$$\ln D=2\ln a+\ln\nu-\frac{\Delta G_m}{kT}.$$

The jump length follows the crystal, $a\propto V^{1/3}$, so

$$\frac{\partial(2\ln a)}{\partial p}=\frac23\frac{\partial\ln V}{\partial p}=-\frac{2\kappa}{3}.$$

The response of the frequency is described by a Grüneisen parameter $\gamma=-d\ln\nu/d\ln V$, which gives

$$\frac{\partial\ln\nu}{\partial p}=(-\gamma)(-\kappa)=\gamma\kappa .$$

Together,

$$\frac{\partial\ln D}{\partial p}=-\frac{2\kappa}{3}+\gamma\kappa-\frac{V_m}{kT}.$$

Multiplying by $kT$ and solving for $V_m$,

$$\boxed{V_m=-kT\left(\frac{\partial\ln D}{\partial p}\right)_T+kT\kappa\left(\gamma-\frac23\right)}$$

The first term is the apparent activation volume $V_{\rm app}$. The correction has two parts of opposite sign when $\gamma>0$. Compression raises the attempt frequency, which hides some of the slowing and by itself would make the true volume exceed the apparent one. Compression also shortens the jumps, which imitates a higher barrier. The parts cancel at $\gamma=2/3$, and below that value the correction is negative.

A permeability is proportional to $D$ times the dissolved concentration. At fixed chemical potential outside the crystal, the fraction of occupied sites carries a factor $e^{-G_{\rm sol}/kT}$, whose logarithmic slope is $-V_{\rm sol}/kT$. The apparent volume then contains the solution volume $V_{\rm sol}$ as well, which need not be small. The concentration per volume also rises with the density of sites, which adds $-kT\kappa$ to the apparent volume.

## (e) The frequency term as a volume

**Question.** Give the frequency term a meaning in terms of crystal volumes. How does the activation volume change if the rate is written with the prefactor $kT/h$?

**Solution.** Let the atom move freely in its well, and call the equilibrium crystal volume $V_W$. By the argument of (c), with $F_W=-kT\ln Z_W$ up to a term independent of pressure,

$$V_W-V_0=-kT\frac{\partial}{\partial p}\ln\frac{Z_W}{Z_0}=kT\frac{\partial\ln\nu}{\partial p}=kT\kappa\gamma .$$

The second equality uses $\nu\propto Z_0/Z_W$ at fixed $T$. The term is the thermal expansion caused by one vibration: an oscillator whose frequency falls on expansion pushes the crystal outward.

In the Eyring form $\Gamma=(kT/h)\,e^{-\Delta G^\ddagger/kT}$ the prefactor is independent of pressure. Therefore

$$V^\ddagger=-kT\frac{\partial\ln\Gamma}{\partial p}=V_m-kT\kappa\gamma=V_S-V_W .$$

The reference state is now the vibrating atom instead of the atom held on the bottom plane. Both forms describe the same $D$, so a quoted activation volume needs its convention when this difference matters.

## (f) A channel that can be worked out

**Question.** Let the potential on the channel axis be $E\sin^2(\pi x/a)$ with $E\propto V^{-q}$. Each of two equal transverse vibrations has frequency $\nu_w$ in the well and $\nu_s$ at the saddle, with Grüneisen parameters $\gamma_w$ and $\gamma_s$. Find $\gamma$ and $V_m$, and evaluate them for the case below.

The host has rough elastic constants typical of AlN, which give a bulk modulus $1/\kappa=211.8$ GPa. The interstitial is a model one, with mass 16 u, $a=0.25$ nm, $E=2.5$ eV, $q=2$, $\nu_w=8$ THz, $\nu_s=12$ THz, $\gamma_w=1.2$ and $\gamma_s=1.8$, at 1100 K.

**Solution.** Near $x=0$ the potential is $E\pi^2x^2/a^2$. Setting this equal to $m\omega^2x^2/2$ gives $\omega^2=2\pi^2E/(ma^2)$, hence

$$\nu=\frac{\omega}{2\pi}=\frac1a\sqrt{\frac{E}{2m}},\qquad \gamma=\frac q2+\frac13 .$$

The $q/2$ comes from $\sqrt E$ and the $1/3$ from $1/a$. Here $\gamma=1.333$ and $\nu=10.98$ THz.

Each transverse integral is proportional to $1/\sqrt{k_\perp}$, with stiffness $k_\perp\propto(\text{frequency})^2$. Two of them give

$$\frac{Z_S}{Z_0}=\left(\frac{\nu_w}{\nu_s}\right)^2e^{-E/kT},\qquad \Delta G_m=E+2kT\ln\frac{\nu_s}{\nu_w}.$$

Since $\partial E/\partial p=q\kappa E$, and each frequency contributes its own $\gamma\kappa$,

$$V_m=\kappa\left[qE+2kT(\gamma_s-\gamma_w)\right].$$

With 1 eV $=160.2$ GPa Å$^3$ and $kT=0.09479$ eV, the unit of the small terms is $kT\kappa=0.0717$ Å$^3$. Then

$$V_m=\frac{2(2.5)(160.2)}{211.8}+1.2(0.0717)=3.782+0.086=3.868\ \text{Å}^3 .$$

The other route starts from $D$. Numerical integration of the flux expression gives $D=1.09\times10^{-14}$ cm$^2$/s and a slope of $-0.2514$ GPa$^{-1}$. Hence

$$V_{\rm app}=0.09479(160.2)(0.2514)=3.818\ \text{Å}^3,$$

$$V_m=3.818+0.0717\,(1.333-0.667)=3.866\ \text{Å}^3,$$

or 2.33 cm$^3$/mol. The correction of 0.048 Å$^3$ is 1.2% of $V_m$. It consists of $+0.096$ Å$^3$ from frequency and $-0.048$ Å$^3$ from jump length.

A third route uses (c) directly. Equilibrium volumes of a finite crystal, with the atom confined to each plane in turn, differ by 3.8644 Å$^3$ for $N=1000$ and 3.8676 Å$^3$ for $N=10\,000$. The large-crystal value is 3.8680 Å$^3$, so the error falls from 0.0036 to 0.0004 Å$^3$, as expected for a $1/N$ effect. These finite-crystal values use a host cell of 21 Å$^3$, the pressure-dependent bulk modulus of (h), and a model insertion energy of 4 eV scaling as $V^{-3}$. Most of the error comes from the insertion term, which cancels only as $N\to\infty$: without it the error at $N=1000$ is 0.0003 Å$^3$. The same crystal gives $V_W-V_0=0.097$ Å$^3$, against the harmonic $kT\kappa\gamma=0.096$ Å$^3$ of (e).

## (g) The remaining difference, and a case where the sign changes

**Question.** The boxed formula with harmonic $\gamma$ falls short of the large-crystal value by 0.0017 Å$^3$. Derive the leading source of this difference. Then determine when the correction is important in the channel model.

**Solution.** Two effects alter $\nu$ at first order in $kT/E$. First, the sine potential is softer than its parabola:

$$E\sin^2\theta\simeq E\theta^2-\frac{E\theta^4}{3},\qquad \theta=\frac{\pi x}{a}.$$

For the parabola $\langle\theta^2\rangle=kT/2E$ and $\langle\theta^4\rangle=3(kT/2E)^2$. The well integral therefore grows by the relative amount

$$\frac{E}{3kT}\,\langle\theta^4\rangle=\frac{kT}{4E}.$$

Second, the transverse stiffness varies along the path. In this model it is $k_\perp=k_w\cos^2\theta+k_s\sin^2\theta$. With $r=k_s/k_w=(\nu_s/\nu_w)^2$, the two transverse integrals together shrink by the factor $k_w/k_\perp\simeq1-(r-1)\theta^2$. The well integral falls by $(r-1)kT/2E$. Since $\nu\propto1/Z_W$,

$$\ln\frac{\nu}{\nu_{\rm harm}}\simeq-\frac{kT}{4E}+(r-1)\frac{kT}{2E}=\frac{kT}{2E}\left(r-\frac32\right).$$

Differentiate with $\partial\ln E/\partial p=q\kappa$ and $\partial\ln r/\partial p=2(\gamma_s-\gamma_w)\kappa$, then multiply by $kT$:

$$\delta V_m\simeq kT\kappa\,\frac{kT}{2E}\left[2(\gamma_s-\gamma_w)r-q\left(r-\frac32\right)\right].$$

With $r=2.25$ and $kT/2E=0.0190$ the bracket is $2.7-1.5=1.2$, and $\delta V_m=0.0016$ Å$^3$. This accounts for the difference.

For the size of the main correction, neglect the transverse term in $V_m$. Then

$$\frac{kT\kappa(\gamma-2/3)}{\kappa qE}=\frac{kT}{E}\left(\frac12-\frac1{3q}\right).$$

For large $q$ this tends to $kT/2E$, a few per cent at most when the barrier is many times $kT$. It vanishes at $q=2/3$. For small $q$ it is negative and no longer small, because the barrier hardly responds to volume while the jump length still does.

Take $q=0.05$ with everything else unchanged. The apparent volume is 0.199 Å$^3$ and the correction is $-0.022$ Å$^3$, giving 0.177 Å$^3$. The crystal volumes give 0.181 Å$^3$. The correction is now 12% of $V_m$ in size and has the opposite sign. The ratio above would give 23%, because it omits the transverse term of 0.086 Å$^3$, which is now about half of $V_m$. The anharmonic formula adds 0.0036 Å$^3$, close to the gap of about 0.0033 Å$^3$. In this example the correction thus matters more than at $q=2$, and its harmonic form is also less accurate.

## (h) Measurement and use in a barrier film

**Question.** For the example with $q=2$, compare the correction with the errors of a pressure experiment and with the assumptions made. Then estimate how a biaxial compressive stress of 2 GPa slows diffusion in the film.

**Solution.** Suppose $D$ is measured from 0 to 2 GPa and a straight line is fitted to $\ln D$. The fit gives 3.783 Å$^3$ instead of the zero-pressure 3.818 Å$^3$. The reason is that $V_m\simeq\kappa qE$ itself changes. The model's bulk modulus rises as $1/\kappa+B'p$ with $B'=4$, so $\partial\ln\kappa/\partial p=-B'\kappa$ and

$$\frac{\partial\ln V_m}{\partial p}\simeq-(B'-q)\kappa=-\frac{2}{211.8\ \text{GPa}}=-0.94\%\ \text{per GPa}.$$

At the middle of the range, 1 GPa, this is the observed reduction of 0.9%. It is three quarters as large as the prefactor correction.

Temperature matters more. An error $\delta T$ between the two ends of a pressure range $\Delta p$ changes $\ln D$ by about $E\,\delta T/kT^2$, and so shifts the apparent volume by

$$\frac{E\,\delta T}{T\,\Delta p}=\frac{2.5(160.2)(1)}{1100(2)}=0.18\ \text{Å}^3$$

for 1 K. This is nearly four times the correction. The diffusivities must also be precise: over 2 GPa the correction corresponds to a change of $\ln D$ by only $2(0.048)/(0.09479\times160.2)=0.006$. It is therefore worth applying here only if the temperature is reproduced to a fraction of a kelvin and the ratio of the diffusivities is known to better than 0.6%.

The choice of $\gamma$ matters too. Using a host-lattice value of 1 in place of the path value 1.333 halves the correction to 0.024 Å$^3$.

Recrossing of the saddle has been neglected. If friction acts at a rate $\eta$, the Kramers factor multiplying $\Gamma$ is $\sqrt{1+s^2/4}-s/2$, where $s=\eta/\omega_b$ and $\omega_b$ is the barrier's angular frequency, equal to $\omega$ for this potential because its curvatures at top and bottom differ only in sign. For $s=1$ and $\eta$ independent of pressure, its logarithmic derivative with respect to $s$ is $-1/\sqrt5$, while $\partial\ln s/\partial p=-\gamma\kappa$. The shift of $V_m$ is $kT\kappa\gamma/\sqrt5=0.043$ Å$^3$, nearly as large as the correction itself. The boxed formula is therefore reliable at this level only if friction is weak compared with $\omega_b$ yet strong enough to thermalize the atom after each jump, or if the transmission factor is known not to vary with pressure. In this channel that window lies near $s\approx0.1$. At $s=0.03$, Langevin motion along the axis already overshoots into further wells, $D$ exceeds the value from (a) and (b) by about 50%, and $V_m$ shifts by about $-0.024$ Å$^3$. Quantum vibration and tunnelling shift $V_m$ by $-0.0005$ Å$^3$. This is a near cancellation of $+0.0054$ Å$^3$ from the well vibrations and tunnelling against $-0.0059$ Å$^3$ from the saddle vibrations, so with other Grüneisen parameters it can be a few times larger, though still small beside the correction. The tunnelling crossover lies near 84 K.

In a film under equal in-plane compression $\sigma$ with a free surface, the mean pressure is $2\sigma/3=1.33$ GPa. If the activation volume is isotropic,

$$\frac{D(\sigma)}{D(0)}\simeq\exp\left(-\frac{2\sigma V_{\rm app}}{3kT}\right)=0.715,$$

and direct integration at that pressure gives 0.717. The host is hexagonal, however: with the $c$ axis along the film normal, its elastic constants give the volume change of a pressure of 1.27 GPa, and the model's volume-dependent barrier then gives about 0.73. Here $V_{\rm app}$ is the convenient volume to use, because it already contains the prefactor's response to hydrostatic pressure. The small directional changes of the prefactor in a film are neglected. The rms spread along the channel in 60 s falls from 11.4 to 9.7 nm.

A real AlN barrier differs from this model in several ways. The bulk modulus is of the right size, about 200 GPa, but the barrier and its volume exponent are chosen values and describe no identified defect. The temperature is that of a hot anneal, far above ordinary device operation, and 2 GPa is a large film stress. The assumption most directly broken is hydrostatic loading. If the swelling at the saddle lies wholly in the film plane, the stress works against all of it and the ratio is about 0.6. If it lies wholly along the film normal, the ratio is 1, apart from small prefactor changes. These two cases are not bounds: the crystal may swell in one direction and contract in another at the saddle. An in-plane share of $1.5V_{\rm app}$ gives 0.47, and one of $-0.5V_{\rm app}$ gives 1.29, so compression can even speed diffusion. This directional uncertainty far exceeds the prefactor correction. In a polycrystalline film, transport along grain boundaries may also dominate, and the lattice value of $V_m$ then does not apply. The full set of values is in the numerical output.

## Computed values

```
INPUTS (rough AlN elasticity, chosen defect parameters)
C11, C12, C13, C33: 400, 140, 110, 390 GPa
temperature: 1100 K
interstitial mass: 16 u
jump length: 0.25 nm
barrier E: 2.50 eV
barrier volume exponent q: 2.00
transverse frequency well, saddle: 8, 12 THz
transverse Grueneisen well, saddle: 1.2, 1.8
insertion energy, exponent: 4.0 eV, 3
host cell volume: 21 A^3; B' = 4
RESULTS AT ZERO PRESSURE
bulk modulus 1/kappa: 211.8 GPa
kT: 0.09479 eV
kT*kappa: 0.07170 A^3
path frequency nu: 10.98 THz
path Grueneisen gamma: 1.3333
diffusivity D: 1.086e-14 cm^2/s
dlnD/dp: -0.25143 1/GPa
apparent volume -kT dlnD/dp: 3.8185 A^3
frequency part kT*kappa*gamma: 0.0956 A^3
jump-length part -2kT*kappa/3: -0.0478 A^3
total correction: 0.0478 A^3
correction / V_m: 1.24 %
V_m from formula: 3.8663 A^3
V_m from formula, molar: 2.328 cm^3/mol
V_m from crystal volumes, N=1000: 3.8644 A^3
V_m from crystal volumes, N=10000: 3.8676 A^3
V_m from plane free energies: 3.8680 A^3
dilation by path vibration: 0.0973 A^3
Eyring activation volume: 3.7707 A^3
NEARLY PRESSURE-INSENSITIVE BARRIER
exponent q: 0.05
apparent volume: 0.1994 A^3
correction: -0.0221 A^3
V_m from crystal volumes: 0.1806 A^3
PRESSURE RUNS AND FILM
apparent volume, line fit 0-2 GPa: 3.7828 A^3
biaxial compressive stress: 2.0 GPa
mean pressure in film: 1.333 GPa
D(film)/D(0), quadrature: 0.7167
D(film)/D(0), exponential law: 0.7152
rms spread in 60 s, free and stressed: 11.42, 9.67 nm
NEGLECTED EFFECTS (shift of V_m unless stated)
anharmonicity: 0.00166 A^3
quantum vibration and tunnelling: -0.00047 A^3
tunnelling crossover temperature: 84 K
recrossing, friction = barrier rate: 0.04275 A^3
anisotropic compression, c axis: -0.00217 A^3
1 K error between 0 and 2 GPa: 0.1820 A^3
correction if host gamma = 1 is used: 0.0239 A^3
film D ratio, directional limits: 0.605 to 1
D factor, charge e in 1 MV/cm: 1.0087
```
